# Why a Reactive Baseband Impedance Need Not Unbalance Third-Order Sidebands: verification in Python

```python
"""Two-tone third-order sidebands of a transistor with a reactive baseband load.

Result under test: upper and lower sideband source currents are
    J_U = c^3 (A + B Tb),   J_L = c^3 (A + B conj(Tb)),
    |J_U|^2 - |J_L|^2 = 4 c^6 Im(Tb) Im(A conj(B)),
so a reactive baseband impedance leaves the magnitudes equal if A/B is real.
c = V/2: two-sided tone coefficient; T = Z/(1+gd Z): load Z with output
conductance gd in parallel; Tb, T1, T2: baseband, fundamental, 2nd harmonic.
Channel current: g1 vg + g2 vg^2 + g3 vg^3 + gd vd + g11 vg vd + gdd vd^2,
with optional g21 vg^2 vd + g12 vg vd^2 + g03 vd^3. SI units inside.
The reference is a full nonlinear solution on a time grid, not an expansion.
"""
import numpy as np

SPACING = 10e6
K1, K2 = 350, 351                 # tone frequencies / SPACING
KL, KU = 2*K1 - K2, 2*K2 - K1     # sideband frequencies / SPACING
DEVICE = dict(g1=0.25, g2=0.06, g3=-0.002, gd=0.005, g11=0.002,
              gdd=0.0, g21=0.0, g12=0.0, g03=0.0)
VD0, I0 = 28.0, 0.20              # bias voltage and current
DRIVE = 0.25                      # amplitude of each gate tone
COIL = 500e-9                     # bias-feed inductance
ALPHA, RTH, TAU_TH = 2e-3, 15.0, 100e-6   # heating: 1/K, K/W, s
KAPPA, TAU_TRAP = 0.02, 1e-6              # trap back-gating: V/V, s
C0, C1, CGD = 1.2e-12, 0.2e-12, 0.1e-12   # gate: F, F/V, F


def coil(inductance):
    return lambda f: 2j*np.pi*f*inductance


def evaluate(z, f):
    return z(f) if callable(z) else z


def shunt(z, gd):
    return z/(1 + gd*z)


def solve(drive, zb, z1, z2, dev=DEVICE, heat=False, trap=False,
          gate_r=None, phases=(0.0, 0.0), n=4096):
    """Periodic solution of vd = -Z i(vg, vd); returns spectrum, vd, i."""
    k = np.arange(n//2 + 1)
    f = k*SPACING
    w = 2*np.pi*f
    base = (k > 0) & (k < 175)
    fund = (k >= 175) & (k < 525)
    harm = (k >= 525) & (k < 876)
    z = np.zeros(len(k), complex)          # dc and 3rd harmonic shorted
    for mask, value in ((base, zb), (fund, z1), (harm, z2)):
        z[mask] = evaluate(value, f[mask])
    t_load = shunt(z, dev["gd"])
    x = 2*np.pi*np.arange(n)/n
    tones = drive*(np.cos(K1*x + phases[0]) + np.cos(K2*x + phases[1]))
    in_base = base.astype(float)
    in_harm = harm.astype(float)
    z_heat = RTH*in_base/np.sqrt(1 + 1j*w*TAU_TH)
    trap_filter = -KAPPA*in_base/(1 + 1j*w*TAU_TRAP)
    vd = np.zeros(n)
    for _ in range(40):
        vg = tones.copy()
        if trap:
            vg += np.fft.irfft(trap_filter*np.fft.rfft(vd), n)
        if gate_r is not None:
            y_gate = 1/gate_r + 1j*w*(C0 + CGD)
            drive2 = (-0.5j*w*C1*np.fft.rfft(tones**2)
                      + 1j*w*CGD*np.fft.rfft(vd))
            vg += np.fft.irfft(in_harm*drive2/y_gate, n)
        source = (dev["g1"]*vg + dev["g2"]*vg**2 + dev["g3"]*vg**3
                  + dev["g11"]*vg*vd + dev["gdd"]*vd**2
                  + dev["g21"]*vg**2*vd + dev["g12"]*vg*vd**2
                  + dev["g03"]*vd**3)
        if heat:
            total = I0 + source + dev["gd"]*vd
            power = (VD0 + vd)*total
            theta = np.fft.irfft(z_heat*np.fft.rfft(power), n)
            source = source - ALPHA*theta*total
        new = np.fft.irfft(-t_load*np.fft.rfft(source), n)
        change = np.max(np.abs(new - vd))
        vd = new
    assert change < 1e-12
    return np.fft.rfft(vd)/n, vd, source + dev["gd"]*vd


def asymmetry(*args, **kw):
    s = solve(*args, **kw)[0]
    return 20*np.log10(abs(s[KU])/abs(s[KL]))


def coefficients(z1, z2, dev=DEVICE):
    """Derived third-order coefficients A and B."""
    t1, t2 = shunt(z1, dev["gd"]), shunt(z2, dev["gd"])
    g1, g11, h = dev["g1"], dev["g11"], dev["gdd"]
    qb = dev["g2"] - g11*g1*np.real(t1) + h*g1**2*abs(t1)**2
    q2 = dev["g2"] - g11*g1*t1 + h*g1**2*t1**2
    a = 3*dev["g3"] - q2*t2*(g11 - 2*h*g1*np.conj(t1))
    b = -2*qb*(g11 - 2*h*g1*t1)
    return complex(a), complex(b), qb, q2


def normalized(drive, zb, z1, z2, dev=DEVICE, **kw):
    """Solved sideband source currents divided by c^3."""
    s = solve(drive, zb, z1, z2, dev, **kw)[0]
    scale = -shunt(z1, dev["gd"])*(drive/2)**3
    return s[KU]/scale, s[KL]/scale


curved = dict(DEVICE, gdd=2e-5)
z1_reactive = 50 + 30j
q2_reactive = coefficients(z1_reactive, 0)[3]
t2_tuned = 30*np.exp(-1j*np.angle(q2_reactive))
z2_tuned = t2_tuned/(1 - DEVICE["gd"]*t2_tuned)
assert z2_tuned.real > 0
L = coil(COIL)
cases = {
    "1 harmonic short":   (L, 50, 0, DEVICE),
    "2 harmonic 50":      (L, 50, 50, DEVICE),
    "3 harmonic +j40":    (L, 50, 40j, DEVICE),
    "4 harmonic -j40":    (L, 50, -40j, DEVICE),
    "5 as 3, base 30 ohm": (30, 50, 40j, DEVICE),
    "6 reactive, A real": (L, z1_reactive, z2_tuned, DEVICE),
    "7 A real, B complex": (L, z1_reactive, 0, curved),
}

# Derived complex sidebands against the full solution, and order of the error.
worst = 0.0
table = {}
for name, (zb, z1, z2, dev) in cases.items():
    a, b, _, _ = coefficients(z1, z2, dev)
    tb = shunt(evaluate(zb, SPACING), dev["gd"])
    ju, jl = a + b*tb, a + b*np.conj(tb)
    errors = []
    for v in (0.02, 0.04):
        su, sl = normalized(v, zb, z1, z2, dev)
        errors.append(max(abs(su/ju - 1), abs(sl/jl - 1)))
        if v == 0.02:
            split = abs(su)**2 - abs(sl)**2
            law = 4*np.imag(tb)*np.imag(a*np.conj(b))
            assert abs(split - law) < 1e-3*abs(ju)**2
    assert errors[0] < 1e-3
    assert 3.5 < errors[1]/errors[0] < 4.5
    worst = max(worst, errors[0])
    table[name] = (a, b, 20*np.log10(abs(ju)/abs(jl)),
                   asymmetry(DRIVE, zb, z1, z2, dev))

full = [row[3] for row in table.values()]
weak = [row[2] for row in table.values()]
assert max(abs(full[0]), abs(full[1]), abs(full[4])) < 1e-6
assert abs(full[2]) > 1 and abs(full[2] + full[3]) < 1e-6
assert abs(weak[5]) < 1e-9 and abs(weak[6]) > 0.05
assert abs(asymmetry(0.02, L, z1_reactive, z2_tuned)) < 1e-3

# Equal magnitudes but, for zero tone phases, conjugate phasors.
# Other tone phases leave the ratio of the magnitudes unchanged.
up, low = normalized(DRIVE, L, 50, 0)
assert abs(low - np.conj(up)) < 1e-6*abs(up)
assert abs(up.imag) > 0.1*abs(up)
shifted = asymmetry(DRIVE, L, 50, 40j, phases=(0.7, -1.9))
assert abs(shifted - full[2]) < 1e-6

sweep = []
for nh in (50, 200, 500, 2000):
    z = coil(nh*1e-9)
    sweep.append((nh, asymmetry(DRIVE, z, 50, 0),
                  asymmetry(DRIVE, z, 50, 40j)))
assert max(abs(row[1]) for row in sweep) < 1e-6

# With the drain harmonic shorted, a gate second-harmonic voltage h c^2
# adds h (2 g2 - g11 g1 conj(T1)) to A.
GATE_R = 5.0
w2 = 2*np.pi*(K1 + K2)*SPACING
h_gate = -0.5j*w2*C1/(1/GATE_R + 1j*w2*(C0 + CGD))
t1 = shunt(50, DEVICE["gd"])
a0, b0, qb0, _ = coefficients(50, 0)
a_gate = a0 + h_gate*(2*DEVICE["g2"] - DEVICE["g11"]*DEVICE["g1"]*t1)
tb0 = shunt(L(SPACING), DEVICE["gd"])
gu, gl = normalized(0.02, L, 50, 0, gate_r=GATE_R)
assert abs(gu/(a_gate + b0*tb0) - 1) < 1e-2
assert abs(gl/(a_gate + b0*np.conj(tb0)) - 1) < 1e-2

# Sizes of neglected effects, for shorted and for +j40 ohm second harmonic.
FC, QL = 3.6e9, 3.0


def resonator(f):
    return 50/(1 + 1j*QL*(f/FC - FC/f))


taylor = dict(DEVICE, gdd=2e-5, g21=1e-4, g12=5e-6, g03=2e-7)
hot = {key: val*(1 - ALPHA*50) for key, val in DEVICE.items()}
LEAD = 0.1e-9
effects = {
    "none": (50, DEVICE, {}),
    "load dispersion": (resonator, DEVICE, {}),
    "self-heating": (50, DEVICE, dict(heat=True)),
    "trapping": (50, DEVICE, dict(trap=True)),
    "more Taylor terms": (50, taylor, {}),
    "same, load 50+j30": (z1_reactive, taylor, {}),
    "channel 50 K hotter": (50, hot, {}),
    "gate harmonic 5 ohm": (50, DEVICE, dict(gate_r=GATE_R)),
    "gate harmonic 0.5 ohm": (50, DEVICE, dict(gate_r=0.5)),
}
sizes = {}
for name, (z1, dev, kw) in effects.items():
    sizes[name] = [asymmetry(DRIVE, L, z1, z2, dev, **kw)
                   for z2 in (0, 40j)]
for name in ("self-heating", "trapping", "more Taylor terms",
             "channel 50 K hotter"):
    assert abs(sizes[name][0]) < 1e-6
lead = asymmetry(DRIVE, L, 50, coil(LEAD))

spec0, vd0, i0 = solve(DRIVE, L, 50, 0)
spec3, vd3, i3 = solve(DRIVE, L, 50, 40j)
heated = solve(DRIVE, L, 50, 0, heat=True)[0]
v_min, v_max = VD0 + min(vd0.min(), vd3.min()), VD0 + max(vd0.max(), vd3.max())
i_min, i_max = I0 + min(i0.min(), i3.min()), I0 + max(i0.max(), i3.max())
assert i_min > 0 and v_min > 10 and v_max < 100
grid_shift = abs(asymmetry(DRIVE, L, 50, 40j, n=8192) - full[2])
assert grid_shift < 1e-6


def clean(x):
    return 0.0 if abs(x) < 5e-7 else x


d = DEVICE
print(f"tones {K1*SPACING/1e9:.2f}, {K2*SPACING/1e9:.2f} GHz; "
      f"spacing {SPACING/1e6:.0f} MHz; drive {DRIVE} V each")
print(f"g1 {d['g1']*1e3:.0f} mS, g2 {d['g2']*1e3:.0f} mS/V, "
      f"g3 {d['g3']*1e3:.0f} mS/V^2")
print(f"gd {d['gd']*1e3:.0f} mS, g11 {d['g11']*1e3:.0f} mS/V; "
      f"bias {VD0:.0f} V, {I0*1e3:.0f} mA")
print(f"coil {COIL*1e9:.0f} nH: Zb = j{L(SPACING).imag:.2f} ohm, "
      f"Tb = {tb0:.2f} ohm")
print(f"T1 (50 ohm load) {t1:.1f} ohm; q_b {qb0*1e3:.1f} mS/V")
print(f"case 6: Z1 = {z1_reactive} ohm, Z2 = {z2_tuned:.2f} ohm")
print(f"case 7: Z1 = {z1_reactive} ohm, gdd = {curved['gdd']*1e3:.2f} mS/V")
print("case: A [mS/V^2], B [1e-4 S^2/V^2]; U/L [dB] formula, full")
for name, (a, b, fa, fs) in table.items():
    print(f" {name}: {a*1e3:.3f}, {b*1e4:.3f}; "
          f"{clean(fa):.3f}, {clean(fs):.3f}")
print(f"largest relative formula error at 0.02 V: {worst:.1e}")
print(f"case 1 J/c^3 upper {up*1e3:.3f}, lower {low*1e3:.3f} mS/V^2")
print(f"case 1 phases: {np.degrees(np.angle(up)):.2f}, "
      f"{np.degrees(np.angle(low)):.2f} deg")
for label, s in (("1", spec0), ("3", spec3)):
    print(f"case {label} drain: tone {2*abs(s[K2]):.3f} V, lower "
          f"{2e3*abs(s[KL]):.3f} mV, upper {2e3*abs(s[KU]):.3f} mV")
    print(f"  relative to upper tone: {20*np.log10(abs(s[KL]/s[K2])):.2f}, "
          f"{20*np.log10(abs(s[KU]/s[K2])):.2f} dBc")
print("coil [nH]: U/L [dB] with harmonic short, +j40 ohm")
for nh, s0, s3 in sweep:
    print(f" {nh}: {clean(s0):.3f}, {s3:.3f}")
print("neglected effect: U/L [dB] with harmonic short, +j40 ohm")
for name, (s0, s3) in sizes.items():
    print(f" {name}: {clean(s0):.3f}, {s3:.3f}")
print(f"short with {LEAD*1e9:.1f} nH lead: U/L {lead:.3f} dB")
print(f"gate 5 ohm, drain short: A = {a_gate*1e3:.3f} mS/V^2")
print(f"heating shifts case 1 sidebands by "
      f"{20*np.log10(abs(heated[KU]/spec0[KU])):.3f} dB")
print(f"dispersion model: centre {FC/1e9:.1f} GHz, Q {QL:.0f}")
print(f"static channel rise {VD0*I0*RTH:.0f} K at {RTH:.0f} K/W")
print(f"drain voltage {v_min:.1f} to {v_max:.1f} V; "
      f"current {i_min*1e3:.0f} to {i_max*1e3:.0f} mA")
print(f"doubling time grid shifts case 3 by {grid_shift:.1e} dB")
print("OK")
```

It prints:

```
tones 3.50, 3.51 GHz; spacing 10 MHz; drive 0.25 V each
g1 250 mS, g2 60 mS/V, g3 -2 mS/V^2
gd 5 mS, g11 2 mS/V; bias 28 V, 200 mA
coil 500 nH: Zb = j31.42 ohm, Tb = 4.82+30.66j ohm
T1 (50 ohm load) 40.0 ohm; q_b 40.0 mS/V
case 6: Z1 = (50+30j) ohm, Z2 = 33.72+9.71j ohm
case 7: Z1 = (50+30j) ohm, gdd = 0.02 mS/V
case: A [mS/V^2], B [1e-4 S^2/V^2]; U/L [dB] formula, full
 1 harmonic short: -6.000+0.000j, -1.600+0.000j; 0.000, 0.000
 2 harmonic 50: -9.200+0.000j, -1.600+0.000j; 0.000, 0.000
 3 harmonic +j40: -6.615-3.077j, -1.600+0.000j; 3.102, 3.107
 4 harmonic -j40: -6.615+3.077j, -1.600+0.000j; -3.102, -3.107
 5 as 3, base 30 ohm: -6.615-3.077j, -1.600+0.000j; 0.000, 0.000
 6 reactive, A real: -8.400+0.000j, -1.555+0.000j; 0.000, 0.001
 7 A real, B complex: -6.000+0.000j, -1.311+0.157j; 0.835, 0.835
largest relative formula error at 0.02 V: 7.8e-06
case 1 J/c^3 upper -6.769-4.912j, lower -6.769+4.912j mS/V^2
case 1 phases: -144.03, 144.03 deg
case 1 drain: tone 2.497 V, lower 1.307 mV, upper 1.307 mV
  relative to upper tone: -65.62, -65.62 dBc
case 3 drain: tone 2.497 V, lower 1.189 mV, upper 1.700 mV
  relative to upper tone: -66.44, -63.34 dBc
coil [nH]: U/L [dB] with harmonic short, +j40 ohm
 50: 0.000, 0.503
 200: 0.000, 1.847
 500: 0.000, 3.107
 2000: 0.000, 1.686
neglected effect: U/L [dB] with harmonic short, +j40 ohm
 none: 0.000, 3.107
 load dispersion: 0.045, 3.031
 self-heating: 0.000, 3.207
 trapping: 0.000, 3.157
 more Taylor terms: 0.000, 1.714
 same, load 50+j30: 0.989, 2.441
 channel 50 K hotter: 0.000, 2.982
 gate harmonic 5 ohm: 2.156, 6.498
 gate harmonic 0.5 ohm: 0.268, 3.574
short with 0.1 nH lead: U/L 0.429 dB
gate 5 ohm, drain short: A = -6.583-2.035j mS/V^2
heating shifts case 1 sidebands by -0.078 dB
dispersion model: centre 3.6 GHz, Q 3
static channel rise 84 K at 15 K/W
drain voltage 22.9 to 33.0 V; current 110 to 310 mA
doubling time grid shifts case 3 by 1.9e-11 dB
OK
```
